\section*{Spin asymmetry in Compton scattering of circularly polarized light on polarized electrons, part 2}

A circularly polarized photon moving along $+z$ scatters from an electron polarized along $\pm z$. We seek the tree-level spin asymmetry. Units are $\hbar=c=1$, the metric is $(+,-,-,-)$, charges are Heaviside--Lorentz, and $r_0=e^2/(4\pi m)$.

Four-momenta are $p,k$ before and $p',k'$ after. In the initial electron's rest frame the photon energies are $\omega,\omega'$, the photon scattering angle is $\theta$, $c=\cos\theta$, $s_\theta=\sin\theta$, and the recoil electron has energy $E'=m+\omega-\omega'$ and momentum $\mathbf q=(-\omega's_\theta,\,0,\,\omega-\omega'c)$; $D=E'+m$. The mass-shell condition is
\begin{equation}
p\cdot k-p\cdot k'-k\cdot k'=0,\qquad\text{that is}\qquad
1-c=m\left(\frac1{\omega'}-\frac1\omega\right)=\frac{m(\omega-\omega')}{\omega\omega'} .
\label{compton}
\end{equation}
With $s=(p+k)^2$,
\begin{equation}
a=\frac{m^2}{s}=\frac{1}{1+2\omega/m},
\label{adef}
\end{equation}
and backscattering has $\omega'=a\omega$.

The initial photon has helicity $\lambda=\pm1$ and polarization $\boldsymbol\epsilon=(1,i\lambda,0)/\sqrt2$; the electron has spin projection $\zeta/2$ on $z$. Parallel spins ($\parallel$) mean $\lambda\zeta=+1$, antiparallel ($\nparallel$) $-1$. With $\hat b=\gamma^\mu b_\mu$, $\eta=\epsilon'^*$ and $\bar uu=2m$,
\begin{equation}
M=e^2\,\bar u'\left[\frac{\hat\eta\,(\hat p+\hat k+m)\,\hat\epsilon}{2p\cdot k}
-\frac{\hat\epsilon\,(\hat p-\hat k'+m)\,\hat\eta}{2p\cdot k'}\right]u .
\label{feyn}
\end{equation}
With $[\mathbf b]=\boldsymbol\sigma\cdot\mathbf b$, normalized two-component spinors $\chi,\chi'$, and $T=T_s+T_u$ (one term per diagram), for flipped or kept photon helicity,
\begin{align}
M&=e^2\sqrt{\frac{D}{2m}}\;\chi'^\dagger\,(T_s+T_u)\,\chi,\label{pauli}\\
T_{\rm flip}&=-(1-c)\left(1+\lambda\frac{[\mathbf q]}{D}\right),\label{Tflip}\\
T_{\rm keep}&=(1+c)-\frac{[\mathbf q][\mathbf v]}{D},\qquad \mathbf v=(s_\theta,\;i\lambda s_\theta,\;1+c).\label{Tkeep}
\end{align}
In backscattering $\parallel$ uses only $T_u$, $\nparallel$ only $T_s$, and
\begin{equation}
|M_\parallel|^2=\frac{4e^4}{a},\qquad |M_\nparallel|^2=4e^4a .
\label{edgeM}
\end{equation}
\begin{equation}
A_{\rm edge}=\frac{\sigma_\parallel-\sigma_\nparallel}{\sigma_\parallel+\sigma_\nparallel}
=\frac{1/a-a}{1/a+a}=\frac{1-a^2}{1+a^2}=\frac{|\mathbf q|}{E'} .
\label{edge}
\end{equation}

In the laboratory the collision is head-on: the electron has energy $E=\gamma m$ and momentum $P=\sqrt{E^2-m^2}$ along $-z$. Outside scalar products $k,k'$ are laboratory photon energies; $p\cdot k=m\omega=k(E+P)$. Replacing $a$ by $a_0$, where $1/a_0=1+4kE/m^2$, gives, with $x=1/a$,
\begin{equation}
\frac1{a_0}-\frac1a=\frac{2k(E-P)}{m^2}=\frac{2k}{E+P},
\label{da}
\end{equation}
\begin{equation}
\frac{\delta A}{A_{\rm edge}}=\frac{4x}{(x^2+1)(x+1)}\;\frac{E-P}{E+P}.
\label{relerr}
\end{equation}
The first factor is at most one; the second is $1/(4\gamma^2)$ for $\gamma\gg1$.

The sum over the final electron spin is $\sum\chi'\chi'^\dagger=1$, so each final photon helicity contributes $e^4(D/2m)\,\chi^\dagger T^\dagger T\chi$, and for the initial state $\chi^\dagger\boldsymbol\sigma\chi=\zeta\,\mathbf e_z$. Put $\Delta=(\omega-\omega')/m=(E'-m)/m$. For the flip amplitude, $[\mathbf q]^2=\mathbf q^2=(E'-m)D$ and $\lambda^2=1$ give
\begin{align}
\frac{D}{2m}\langle T^\dagger T\rangle_{\rm flip}
&=(1-c)^2\,\frac{D+(E'-m)+2\lambda\zeta q_z}{2m}\nonumber\\
&=(1-c)^2\left[1+\Delta+\lambda\zeta\,\frac{\omega-\omega'c}{m}\right].
\label{sqflip}
\end{align}
For the other amplitude, $T^\dagger=(1+c)-[\mathbf v^*][\mathbf q]/D$, and
\begin{equation}
T^\dagger T=(1+c)^2-\frac{1+c}{D}\Bigl([\mathbf q][\mathbf v]+[\mathbf v^*][\mathbf q]\Bigr)+\frac{E'-m}{D}\,[\mathbf v^*][\mathbf v].
\label{three}
\end{equation}
Split $\mathbf v=\mathbf R+i\mathbf I$ with $\mathbf R=(s_\theta,0,1+c)$ and $\mathbf I=(0,\lambda s_\theta,0)$. In the middle term the scalar parts add to $\mathbf q\cdot(\mathbf v+\mathbf v^*)=2\mathbf q\cdot\mathbf R$, and the vector parts add to $i[\mathbf q\times(\mathbf v-\mathbf v^*)]=-2[\mathbf q\times\mathbf I]$. Here
\begin{equation}
\mathbf q\cdot\mathbf R=-\omega'(1-c)(1+c)+(1+c)(\omega-\omega'c)=(1+c)(\omega-\omega'),\qquad
(\mathbf q\times\mathbf I)_z=-\lambda\,\omega's_\theta^2 .
\end{equation}
In the last term $\mathbf v^*\cdot\mathbf v=2s_\theta^2+(1+c)^2$ and $\mathbf v^*\times\mathbf v=2i\,\mathbf R\times\mathbf I$, so $[\mathbf v^*][\mathbf v]=\mathbf v^*\cdot\mathbf v-2[\mathbf R\times\mathbf I]$ with $(\mathbf R\times\mathbf I)_z=\lambda s_\theta^2$. Multiplied by $D/2m=1+\Delta/2$, the three terms of \eqref{three} have the expectation values
\begin{align}
&(1+c)^2\left(1+\frac\Delta2\right),\nonumber\\
&-(1+c)^2\Delta-\lambda\zeta\,(1+c)\,\frac{\omega'}{m}\,s_\theta^2,\nonumber\\
&\frac\Delta2\Bigl[2s_\theta^2+(1+c)^2\Bigr]-\lambda\zeta\,\Delta\,s_\theta^2 .\nonumber
\end{align}
The terms in $(1+c)^2\Delta$ cancel, and in the spin part $(1+c)\omega'+\omega-\omega'=\omega+c\,\omega'$. Hence
\begin{equation}
\frac{D}{2m}\langle T^\dagger T\rangle_{\rm keep}=(1+c)^2+s_\theta^2\,\Delta-\lambda\zeta\,s_\theta^2\,\frac{\omega+c\,\omega'}{m}.
\label{sqkeep}
\end{equation}

Add \eqref{sqflip} and \eqref{sqkeep}, and let $r=\omega'/\omega$. The spin-independent part is
\begin{equation}
(1-c)^2+(1+c)^2+\Delta(1-c)\bigl[(1-c)+(1+c)\bigr]=2+2c^2+2\Delta(1-c),
\end{equation}
and \eqref{compton} gives $\Delta(1-c)=(\omega-\omega')^2/(\omega\omega')=r+1/r-2$. The part proportional to $\lambda\zeta$ is
\begin{equation}
\frac{1-c}{m}\Bigl[(1-c)(\omega-\omega'c)-(1+c)(\omega+c\,\omega')\Bigr]=\frac{1-c}{m}\,(-2c)(\omega+\omega'),
\end{equation}
because the coefficient of $\omega$ in the bracket is $(1-c)-(1+c)=-2c$ and that of $\omega'$ is $-c(1-c)-c(1+c)=-2c$. By \eqref{compton} again, $(1-c)(\omega+\omega')/m=(\omega^2-\omega'^2)/(\omega\omega')=1/r-r$. The result is
\begin{equation}
\sum_{\rm final}|M|^2=2e^4\,(F_0+\lambda\zeta F_1),\qquad
F_0=r+\frac1r-\sin^2\theta,\qquad F_1=-\cos\theta\left(\frac1r-r\right).
\label{F01}
\end{equation}
$F_0$ is the Klein--Nishina function. At $c=-1$, $r=a$, the sum and difference $F_0\pm F_1$ are $2/a$ and $2a$, in agreement with \eqref{edgeM}.

Only the product $\lambda\zeta$ appears, and parity requires this. Space inversion reverses the momenta and leaves the spins, which are axial vectors, as they are. A rotation by $\pi$ about a transverse axis then restores the initial momenta and reverses both spin projections. The rate for $(\lambda,\zeta)$ therefore equals the rate for $(-\lambda,-\zeta)$, which forbids terms in $\lambda$ or $\zeta$ alone as long as the interaction is purely electromagnetic.

The cross section in the rest frame is the squared amplitude over the flux factor $4p\cdot k=4m\omega$, times two-body phase space. The momentum delta function removes $d^3p'$, and the energy delta function removes $d\omega'$ at the price of the factor $1/f'$, where $f=\omega'+E'(\omega')$:
\begin{equation}
d\sigma=\frac{|M|^2}{4m\omega}\,\frac{(2\pi)^4}{(2\pi)^6}\,\frac{\omega'^2\,d\Omega}{4\omega'E'f'}
=\frac{|M|^2}{4m\omega}\,\frac{\omega'\,d\Omega}{16\pi^2E'f'} .
\end{equation}
From $E'^2=m^2+\omega^2+\omega'^2-2\omega\omega'c$ one has $E'f'=E'+\omega'-\omega c=m+\omega(1-c)=m\omega/\omega'$, the last step by \eqref{compton}. So $d\sigma/d\Omega=|M|^2r^2/(64\pi^2m^2)$, and with $e^4=16\pi^2m^2r_0^2$,
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{r_0^2}{2}\,r^2\,(F_0+\lambda\zeta F_1),\qquad
\frac{d\sigma}{dc}=\pi r_0^2\,r^2\,(F_0+\lambda\zeta F_1).
\label{dsdc}
\end{equation}

The laboratory measures the photon energy $k'$, and for a head-on collision this is a function of the invariant $r=p\cdot k'/p\cdot k$ alone. The combination $p+(P/k)\,k$ of four-vectors has energy $E+P$ and zero momentum, so the laboratory four-velocity is that combination divided by $E+P$. Its product with the four-vector $k'$ is the energy $k'$. Using $p\cdot k'=r\,p\cdot k$, $k\cdot k'=(1-r)\,p\cdot k$ from \eqref{compton}, and $p\cdot k=k(E+P)$,
\begin{equation}
k'=\frac{p\cdot k'+(P/k)\,k\cdot k'}{E+P}=kr+P(1-r).
\label{kp}
\end{equation}
As $\theta$ runs from $0$ to $\pi$, $r$ falls from $1$ to $a$. For $P>k$ the energy $k'$ rises along the way from $k$ to $k'_{\max}=ka+P(1-a)$, and backscattering is the upper end of the spectrum, the Compton edge. For $P=k$ the laboratory is the centre-of-mass frame and $k'$ carries no information on the angle; for $P<k$ backscattering is the lower end. With $P>k$, define
\begin{equation}
\rho=\frac{k'-k}{k'_{\max}-k}=\frac{(P-k)(1-r)}{(P-k)(1-a)},\qquad\text{so}\qquad r=1-\rho(1-a).
\end{equation}
For a laser on a high-energy beam $k$ is negligible beside $k'_{\max}$ and $\rho\simeq k'/k'_{\max}$. Equation \eqref{adef} gives $m/\omega=2a/(1-a)$, and \eqref{compton} becomes
\begin{equation}
1-c=\frac m\omega\,\frac{1-r}{r}=\frac{2a\rho}{r},\qquad
c=\frac{1-\rho(1+a)}{1-\rho(1-a)},\qquad
\left|\frac{dc}{d\rho}\right|=2a\,\frac{r+\rho(1-a)}{r^2}=\frac{2a}{r^2}.
\label{cmap}
\end{equation}
The factor $r^2$ in \eqref{dsdc} cancels against the Jacobian. The flux factor $4p\cdot k$ and the phase space are invariant under the boost and $\rho$ is built from invariants, so the distribution in $\rho$ is the laboratory spectrum. Writing $r+1/r-1+c^2=(1-r)^2/r+1+c^2$ and $F_1=-c\,(1-r^2)/r=(cr)(1-1/r^2)$,
\begin{align}
\frac{d\sigma}{d\rho}&=2\pi r_0^2\,a\,(F_0+\lambda\zeta F_1),\qquad A(\rho)=\frac{F_1}{F_0},\label{main}\\
F_0&=\frac{\rho^2(1-a)^2}{1-\rho(1-a)}+1+\left[\frac{1-\rho(1+a)}{1-\rho(1-a)}\right]^2,\label{F0rho}\\
F_1&=\bigl[1-\rho(1+a)\bigr]\left[1-\frac{1}{\bigl(1-\rho(1-a)\bigr)^2}\right].\label{F1rho}
\end{align}
At $\rho=1$, $F_0=(1-a)^2/a+2=(1+a^2)/a$ and $F_1=(-a)(1-1/a^2)=(1-a^2)/a$, and their ratio is \eqref{edge}. The edge cross sections are $d\sigma_\parallel/d\rho=2\pi r_0^2a\cdot2/a=4\pi r_0^2$, independent of energy, and $d\sigma_\nparallel/d\rho=4\pi r_0^2a^2$.

Since $1/r-r\ge0$ and $F_0>0$, the sign of $A$ is the sign of $-\cos\theta$. The asymmetry is zero at $\rho=0$, where there is no recoil, negative in the forward hemisphere of the rest frame, zero again at $\theta=90^\circ$, which by \eqref{cmap} is
\begin{equation}
\rho_0=\frac1{1+a},
\end{equation}
and positive from there to the edge. The zero has a simple place in the laboratory. A photon emitted at $90^\circ$ in the rest frame has transverse momentum $\omega'$ and no longitudinal momentum; the boost gives it energy $\gamma\omega'$ and momentum $(P/m)\,\omega'$ along the beam, so its angle $\psi_0$ to the electron direction obeys $\tan\psi_0=m/P$, whatever the laser energy. Its energy is $k'_0=\gamma\omega'$ with $\omega'=\omega/(1+\omega/m)$.

The edge value bounds the asymmetry over the whole spectrum. The inequality $|c|\,(r+1/r)\le r+1/r-(1-c^2)$ is equivalent to $(1-|c|)(1+|c|)\le(1-|c|)(r+1/r)$, which holds because $r+1/r\ge2\ge1+|c|$. Hence
\begin{equation}
|A|=\frac{|c|\,(1/r-r)}{r+1/r-(1-c^2)}\le\frac{1/r-r}{1/r+r}=\frac{2}{1+r^2}-1\le\frac{1-a^2}{1+a^2},
\end{equation}
the last step because $r\ge a$, with equality only at $r=a$. Any energy bin of finite width, and any smearing by detector resolution, averages $A$ with the positive weight $F_0$ and so yields less than $A_{\rm edge}$.

Two limits show the range of shapes. For $\omega\ll m$, let $w=\omega/m$; to first order $r=1-w(1-c)$, so $F_1=-2wc(1-c)$, $F_0=1+c^2$ and $\rho=(1-c)/2$. The edge value is $2w$. The asymmetry of the total count is $\int F_1\,dc/\int F_0\,dc=(4w/3)/(8/3)=w/2$. The asymmetry of the scattered energy, for $k\ll k'_{\max}$, carries the weight $1-c$; its numerator is $-2w\int c(1-c)^2dc=8w/3$ and its denominator $\int(1-c)(1+c^2)\,dc=8/3$, so it equals $w$. At leading order the edge, energy-weighted and count-weighted values stand as $4:2:1$. For $a\to0$ at fixed $y=1-\rho>0$, \eqref{F0rho} and \eqref{F1rho} give $F_0\to(1+y^2)/y$ and $F_1\to y-1/y$, so $A\to-(1-y^2)/(1+y^2)$, which is negative and approaches $-1$ as $y$ decreases. The swing to $A_{\rm edge}\to+1$ happens within a distance of order $a$ from the edge, the zero lying at $1-\rho_0=a/(1+a)$. The positive edge asymmetry is then confined to a narrow region that a massless-electron calculation does not contain.

Real beams are partly polarized. Let the light be in the state $\cos\chi\,\boldsymbol\epsilon_++e^{i\delta}\sin\chi\,\boldsymbol\epsilon_-$, whose mean helicity is $P_\gamma=\cos2\chi$. The amplitude is linear in $\boldsymbol\epsilon$. If the final states at azimuth $\phi$ are defined by rotating those at $\phi=0$, rotational invariance gives $M_{\lambda\zeta}(\phi)$ equal to $M_{\lambda\zeta}(0)$ times the phase $e^{i(\lambda+\zeta/2)\phi}$ of the initial state. The interference of $\lambda=+1$ with $\lambda=-1$ at fixed $\zeta$ then varies as $e^{\pm2i\phi}$ and vanishes when integrated over azimuth. A transverse component of the electron polarization is an interference of $\zeta=+1$ with $\zeta=-1$; it produces odd harmonics of $\phi$ and integrates away in the same manner. What remains is $\cos^2\chi\,(F_0+\zeta F_1)+\sin^2\chi\,(F_0-\zeta F_1)=F_0+\zeta P_\gamma F_1$. Weighting $\zeta=\pm1$ with $(1\pm P_e)/2$ gives $F_0+P_eP_\gamma F_1$, so reversing either polarization produces
\begin{equation}
A_{\rm meas}(\rho)=P_e\,P_\gamma\,A(\rho),
\end{equation}
where $P_e$ is the mean of $\zeta$, measured along the direction of the incoming photon. An acceptance uniform in azimuth ensures this. With a non-uniform one the harmonics can survive and change the measured value, unless the acceptance has a symmetry that cancels them, as four equal windows set $90^\circ$ apart do.

The result has other conditions. It is the lowest order in $\alpha=e^2/4\pi$, and radiative corrections enter at relative order $\alpha$, with a coefficient not computed here. It assumes that one laser photon is absorbed at a time, which requires the field amplitude to satisfy $e|\mathbf A|\ll m$. It assumes a head-on geometry. With a crossing angle $\vartheta$, $p\cdot k=k(E+P\cos\vartheta)$ must be used in $a=m^2/s$; the boost gives the photon rest-frame momenta $k\sin\vartheta$ across the beam and $k(E\cos\vartheta+P)/m$ along it, so the electron spin is tilted from the photon direction by an angle of order $\sin\vartheta/(2\gamma)$ for small $\vartheta$, and \eqref{kp} is no longer exact.

As an example take round parameters: light of wavelength 532 nm, for which $k=2.33053$ eV, on a beam with $E=11$ GeV. With $m=0.510999$ MeV, $\gamma=21526.5$. Six figures are carried so that the arithmetic can be followed; the tree-level model itself deserves two or three. First,
\begin{equation}
\frac{4kE}{m^2}=\frac{4\times2.33053\times11\times10^{9}}{(0.510999\times10^{6})^2}=0.392706,\qquad
a=\frac{1}{1.392706}=0.718027,\qquad a^2=0.515562,
\end{equation}
and $\omega/m=0.196353$ is half of $0.392706$. The edge lies at $k'_{\max}\simeq E(1-a)=11\times0.281973=3.1017$ GeV, leaving the electron $7.8983$ GeV. The squared amplitudes \eqref{edgeM} are $4/a=5.57082$ and $4a=2.87211$ in units of $e^4$. With $r_0^2=79.4079$ mb the edge cross sections are $d\sigma_\parallel/d\rho=4\pi\times79.4079=997.87$ mb and $d\sigma_\nparallel/d\rho=997.87\times0.515562=514.46$ mb, with unpolarized mean $756.17$ mb. The asymmetry is
\begin{equation}
A_{\rm edge}=\frac{1-0.515562}{1+0.515562}=\frac{997.87-514.46}{2\times756.17}=0.3196,
\end{equation}
and a beam with $P_e=0.85$ in fully circular light shows $0.85\times0.319642=0.2717$ in the limit of a narrow bin at the edge. The use of $a_0$ costs nothing visible here: \eqref{da} gives $k/E=2.33053/(11\times10^9)=2.1187\times10^{-10}$, and the edge asymmetry shifts by $1.3658\times10^{-10}$, which is $4.3\times10^{-10}$ of its value, below the bound $1/(4\gamma^2)=5.4\times10^{-10}$ from \eqref{relerr}. At low electron energy the error can be visible. For $E=1.5\,m$ and $k=0.3\,m$ the exact $a$ is $0.388981$ and $a_0$ is $0.357143$; the edge asymmetry is $0.7372$, while $a_0$ would give $0.7738$, too large by $5.0\%$ of the exact value.

In the 11 GeV case the zero lies at $\rho_0=1/1.718027=0.582063$, where $k'_0=11\times0.196353/1.196353=1.8054$ GeV and $\psi_0=1/21526.5=46.45$ $\mu$rad. At $\rho=0.25$, $0.5$, $0.75$ and $0.9$ the ratios $F_1/F_0$ are $-0.08981/1.38205=-0.0650$, $-0.05008/1.05008=-0.0477$, $0.17551/1.19060=0.1474$ and $0.43469/1.62210=0.2680$. A numerical search puts the minimum, $A=-0.0764$, at $\rho=0.359$. Numerical integration of \eqref{main} gives a total unpolarized cross section of $492.4$ mb, a count-weighted asymmetry of $0.0555$ and an energy-weighted asymmetry of $0.130$. The leading-order values $2w$, $w$ and $w/2$ would be $0.393$, $0.196$ and $0.098$. The ordering is that of the small-$w$ limit, but the computed values are lower by $19\%$, $34\%$ and $43\%$ of the leading-order ones, so $w\simeq0.2$ is already outside the range where that limit is quantitative.

The numerical check, with its output, supplies these numbers and tests the derivation by a separate route. It verifies \eqref{Tflip}, \eqref{Tkeep}, \eqref{sqflip}, \eqref{sqkeep}, \eqref{F01} and the Jacobian in \eqref{cmap} by symbolic algebra. It evaluates \eqref{feyn} with explicit four-by-four matrices in the chiral representation, solving energy conservation numerically in the laboratory, and asserts agreement with \eqref{pauli}, amplitude by amplitude, at one rest-frame point ($\omega=0.7\,m$, $\theta=1.1$). It asserts agreement with \eqref{edgeM}, \eqref{edge}, \eqref{kp} and \eqref{main}, along with the Ward identity, the parity relation, the one-diagram rule at the edge and the bound on $|A|$, for four kinematic settings from $\gamma=1.5$ to that of the example. It also asserts the factor $P_eP_\gamma$ for elliptical light at one setting, and the Klein--Nishina total cross section for the example.

\section*{Computed results}
\begin{verbatim}
wavelength = 532 nm
k = 2.33053 eV
E = 11 GeV
m = 0.510999 MeV
gamma = 21526.5
r0^2 = 79.4079 mb
4kE/m^2 = 0.392706
omega/m (rest frame) = 0.196353
omega = 100.336 keV
a exact = 0.71802671
a^2 = 0.515562
1/a_approx - 1/a = 2.1187e-10
k'max = 3.10171 GeV
scattered electron at edge = 7.89829 GeV
|M|^2/e^4 edge parallel = 5.57082
|M|^2/e^4 edge antiparallel = 2.87211
dsigma/drho edge parallel = 997.869 mb
dsigma/drho edge antiparallel = 514.464 mb
dsigma/drho edge unpolarized = 756.166 mb
A edge (amplitudes) = 0.319642
A edge (formula) = 0.319642
A edge shift from approximate a = 1.3658e-10
P_e = 0.85
measured edge asymmetry, P_gamma=1 = 0.271696
rho0 = 0.582063
k' at zero = 1.80539 GeV
lab angle at zero = 46.4545 microrad
rho at minimum = 0.3589
A minimum = -0.07642
rho 0.25: F0 = 1.38205, F1 = -0.08981, A = -0.06499
rho 0.5: F0 = 1.05008, F1 = -0.05008, A = -0.04769
rho 0.75: F0 = 1.19060, F1 = 0.17551, A = 0.14742
rho 0.9: F0 = 1.62210, F1 = 0.43469, A = 0.26798
total unpolarized sigma = 492.364 mb
count-weighted A = 0.0554795
energy-weighted A = 0.130357
contrast case E = 1.5 m, k = 0.3 m
a exact = 0.388981
a approx = 0.357143
A edge (amplitudes) = 0.737157
A edge with approximate a = 0.773756
\end{verbatim}
